# Dissolving gold in iodide and triiodide despite a negative standard cell voltage: a program that tests the result

```python
"""Gold dissolution in iodide/triiodide solution.

Result under test: for 2 Au(s) + I3- + I- -> 2 AuI2-,
    K = exp(2 F (E_triiodide - E_gold) / (R T)),
and gold dissolves exactly when [AuI2-]^2 < K [I3-] [I-].
Concentrations are relative to 1 M; potentials are standard reduction
potentials in volts. The extent x counts moles of I3- consumed per litre.
The order of concentrations in every composition is (AuI2-, I3-, I-).
"""
import numpy as np
import sympy as sp
from scipy.constants import R, physical_constants
from scipy.optimize import brentq, fsolve, minimize_scalar

F = physical_constants["Faraday constant"][0]
T = 298.15
VT = R * T / F
E_GOLD, E_TRI = 0.578, 0.536
E_STD = E_TRI - E_GOLD
K = np.exp(2 * E_STD / VT)

# Stoichiometry from conservation of Au, I and charge.
# Columns: Au(s), I3-, I-, AuI2-
balance = sp.Matrix([[1, 0, 0, 1], [0, 3, 1, 2], [0, -1, -1, -1]])
null = balance.nullspace()
assert len(null) == 1
reaction = null[0] * 2 / null[0][3]
assert list(reaction) == [-2, -1, -1, 2]


def gold_potential(gold, iodide):
    return E_GOLD + VT * np.log(gold / iodide**2)


def triiodide_potential(tri, iodide):
    return E_TRI + VT / 2 * np.log(tri / iodide**3)


def cell_voltage(comp):
    gold, tri, iodide = comp
    return E_STD - VT / 2 * np.log(gold**2 / (tri * iodide) )


# Standard chemical potentials / RT, with Au(s), I- and the electron at zero
MU = np.array([E_GOLD / VT, 2 * E_TRI / VT, 0.0])
CHANGE = np.array([2.0, -1.0, -1.0])


def gibbs(x, start, dh=0.0):
    """Gibbs energy / RT per litre; dh is the Debye-Hueckel strength."""
    c = np.asarray(start) + CHANGE * x
    cation = np.sum(start)
    ionic = 0.5 * (np.sum(c) + cation)
    return np.sum(c * (MU + np.log(c) - 1)) - 4 / 3 * dh * ionic**1.5


def voltage_from_gibbs(comp, dh=0.0):
    h = 1e-3 * min(comp)
    slope = (gibbs(h, comp, dh) - gibbs(-h, comp, dh)) / (2 * h)
    return -slope * VT / 2


def closed_bath_extent(tri, iodide, k):
    a, b, c = 4 - k, k * (tri + iodide), -k * tri * iodide
    return (-b + np.sqrt(b * b - 4 * a * c)) / (2 * a)


# K from the composition at which the two half-cell potentials cross,
# and the voltage and its sign from the slope of the Gibbs energy.
rng = np.random.default_rng(4)
for _ in range(40):
    tri, iodide = 10 ** rng.uniform(-3, 0, 2)
    log_gold = brentq(lambda u: gold_potential(np.exp(u), iodide)
                      - triiodide_potential(tri, iodide), -30, 10)
    crossing = np.exp(log_gold)
    assert np.isclose(crossing**2 / (tri * iodide), K, rtol=1e-8)
    for factor in (0.5, 0.9, 1.1, 2.0):
        comp = np.array([factor * crossing, tri, iodide])
        v = voltage_from_gibbs(comp)
        assert abs(v - cell_voltage(comp)) < 1e-6
        assert (v > 0) == (comp[0]**2 < K * tri * iodide)
        assert abs(voltage_from_gibbs(0.1 * comp) - v) < 1e-6
        assert abs(voltage_from_gibbs(comp, dh=1.17) - v) < 1e-6

# Iodide-rich etch with a low iodine content
KI, I2_ADDED = 1.00, 0.020
tri0, iod0 = I2_ADDED, KI - I2_ADDED
gold_eq = np.sqrt(K * tri0 * iod0)
extent = closed_bath_extent(tri0, iod0, K)
capacity = 2 * extent
for dh in (0.0, 1.17):
    found = minimize_scalar(lambda x: gibbs(x, (0.0 + 1e-15, tri0, iod0), dh),
                            bounds=(1e-9, tri0 - 1e-9), method="bounded",
                            options={"xatol": 1e-12})
    assert np.isclose(found.x, extent, rtol=1e-5)
assert voltage_from_gibbs((1e-6, tri0, iod0)) > 0

# Fuller speciation with free I2 and AuI4-
K_FORM, E_GOLD3 = 700.0, 0.56


def full_bath(k_form, k_three):
    """Return I-, I3-, AuI2-, AuI4-, I2 at equilibrium with gold."""
    def species(logs):
        iodide, tri = np.exp(logs)
        one = np.sqrt(K * tri * iodide)
        return iodide, tri, one, k_three * one * tri / iodide, \
            tri / (k_form * iodide)

    def residual(logs):
        i, t, one, three, free = species(logs)
        charge = i + t + one + three - KI
        oxidant = 2 * t + 2 * free + one + 3 * three - 2 * I2_ADDED
        return [charge / KI, oxidant / I2_ADDED]
    guess = np.log([iod0 - extent, tri0 - extent])
    root, _, flag, message = fsolve(residual, guess, full_output=True,
                                    xtol=1e-12)
    assert max(np.abs(residual(root))) < 1e-9, message
    return species(root)


def three_constant(e_three):
    """Constant of AuI2- + I3- -> AuI4- + I-."""
    return np.exp(-(3 * e_three - E_GOLD - 2 * E_TRI) / VT)


simple = full_bath(1e12, 0.0)
assert np.isclose(simple[2], capacity, rtol=1e-7)
full = full_bath(K_FORM, three_constant(E_GOLD3))
full_low = full_bath(K_FORM, three_constant(E_GOLD3 - 0.01))
total_full = full[2] + full[3]
total_low = full_low[2] + full_low[3]
assert abs(total_full / capacity - 1) < 0.05
assert abs(total_low / capacity - 1) < 0.05

# Solid AuI: AuI + e -> Au + I-. Film on gold if [I-]/[I3-] is below a limit.
E_AUI = 0.50


def film_limit(e_solid):
    return np.exp(2 * (E_TRI - e_solid) / VT)


def soluble_ratio(e_solid):
    """Largest [AuI2-]/[I-] in equilibrium with solid AuI."""
    return np.exp((e_solid - E_GOLD) / VT)


ratio_fresh = iod0 / tri0
ratio_end = (iod0 - extent) / (tri0 - extent)
ratio_strong = (0.6 - 0.1) / 0.1
for e_solid in (E_AUI, E_AUI - 0.01):
    limit = film_limit(e_solid)
    gold_at_limit = np.sqrt(K * 1.0 * limit)
    assert np.isclose(gold_at_limit / limit, soluble_ratio(e_solid))
    assert ratio_strong < limit < ratio_fresh < ratio_end
    assert capacity / (iod0 - extent) < soluble_ratio(e_solid)

# Effect of a 5 mV shift in the standard cell voltage
shifted = [2 * closed_bath_extent(tri0, iod0, K * np.exp(2 * s / VT))
           for s in (-0.005, 0.005)]
assert shifted[0] < capacity < shifted[1]

# Gold film on a wafer
THICK_UM, DIAM_MM, DENSITY, MOLAR = 0.5, 100.0, 19.3, 197.0
area = np.pi * (DIAM_MM / 20)**2
mass = area * THICK_UM * 1e-4 * DENSITY
moles = mass / MOLAR
volume_ml = 1000 * moles / capacity

print(f"Temperature: {T:.2f} K")
print(f"RT/F: {1000*VT:.3f} mV")
print(f"E standard, AuI2-/Au: {E_GOLD:.3f} V")
print(f"E standard, I3-/I-: {E_TRI:.3f} V")
print(f"Standard cell voltage: {E_STD:.3f} V")
print(f"Standard reaction Gibbs energy: {-2*F*E_STD/1000:.2f} kJ/mol")
print(f"ln K: {np.log(K):.4f}")
print(f"K, two-electron reaction: {K:.5f}")
print(f"sqrt(K), one-electron reaction: {np.sqrt(K):.4f}")
print(f"KI added: {KI:.2f} M; I2 added: {I2_ADDED:.3f} M")
print(f"Fresh I3-: {tri0:.3f} M; fresh I-: {iod0:.3f} M")
print(f"Equilibrium AuI2- at fixed I3-, I-: {gold_eq:.5f} M")
for gold in (0.001, gold_eq, 0.040):
    comp = (gold, tri0, iod0)
    q = gold**2 / (tri0 * iod0)
    volt = 1000 * cell_voltage(comp)
    volt = 0.0 if abs(volt) < 1e-9 else volt
    print(f"AuI2- {gold:.5f} M: Q = {q:.3e}, cell = {volt:.2f} mV")
    print(f"  gold electrode: {gold_potential(gold, iod0):.4f} V")
print(f"Triiodide electrode: {triiodide_potential(tri0, iod0):.4f} V")
print(f"Closed bath, extent x: {extent:.5f} M")
print(f"Closed bath, dissolved gold: {capacity:.5f} M")
print(f"Closed bath, dissolved gold: {capacity*MOLAR:.2f} g/L")
print(f"Closed bath, I3- left: {tri0-extent:.5f} M")
print(f"Closed bath, I- left: {iod0-extent:.5f} M")
print(f"Fraction of I3- used: {100*extent/tri0:.1f} %")
print(f"Film: {THICK_UM} um on {DIAM_MM:.0f} mm wafer")
print(f"Gold density {DENSITY} g/cm3, molar mass {MOLAR:.0f} g/mol")
print(f"Film area: {area:.2f} cm2; gold mass: {1000*mass:.1f} mg")
print(f"Gold amount: {1000*moles:.4f} mmol")
print(f"Smallest bath volume: {volume_ml:.1f} mL")
print(f"Rough I3- formation constant: {K_FORM:.0f} per M")
print(f"Rough E standard, AuI4-/Au: {E_GOLD3:.2f} V")
print(f"Full model, free I2: {full[4]:.2e} M")
print(f"Full model, AuI4-: {full[3]:.2e} M")
print(f"Full model, total gold: {total_full:.5f} M")
print(f"Same, AuI4- potential 10 mV lower: {total_low:.5f} M")
print(f"Rough E standard, AuI/Au: {E_AUI:.2f} V")
print(f"AuI film if [I-]/[I3-] below: {film_limit(E_AUI):.1f}")
print(f"Same limit, potential 10 mV lower: {film_limit(E_AUI-0.01):.1f}")
print(f"[I-]/[I3-], fresh: {ratio_fresh:.1f}; final: {ratio_end:.1f}")
print(f"[I-]/[I3-], 0.6 M KI + 0.1 M I2: {ratio_strong:.1f}")
print(f"Largest [AuI2-]/[I-] over AuI: {soluble_ratio(E_AUI):.4f}")
print(f"[AuI2-]/[I-], final bath: {capacity/(iod0-extent):.4f}")
print(f"[AuI2-]/[I-], 0.040 M case: {0.040/iod0:.4f}")
print(f"Factor in K for 5 mV: {np.exp(0.010/VT):.3f}")
print(f"Dissolved gold, cell -5 mV: {shifted[0]:.5f} M")
print(f"Dissolved gold, cell +5 mV: {shifted[1]:.5f} M")
print("all good")
```

Output:

```
Temperature: 298.15 K
RT/F: 25.693 mV
E standard, AuI2-/Au: 0.578 V
E standard, I3-/I-: 0.536 V
Standard cell voltage: -0.042 V
Standard reaction Gibbs energy: 8.10 kJ/mol
ln K: -3.2694
K, two-electron reaction: 0.03803
sqrt(K), one-electron reaction: 0.1950
KI added: 1.00 M; I2 added: 0.020 M
Fresh I3-: 0.020 M; fresh I-: 0.980 M
Equilibrium AuI2- at fixed I3-, I-: 0.02730 M
AuI2- 0.00100 M: Q = 5.102e-05, cell = 84.96 mV
  gold electrode: 0.4016 V
AuI2- 0.02730 M: Q = 3.803e-02, cell = 0.00 mV
  gold electrode: 0.4865 V
AuI2- 0.04000 M: Q = 8.163e-02, cell = -9.81 mV
  gold electrode: 0.4963 V
Triiodide electrode: 0.4865 V
Closed bath, extent x: 0.00973 M
Closed bath, dissolved gold: 0.01946 M
Closed bath, dissolved gold: 3.83 g/L
Closed bath, I3- left: 0.01027 M
Closed bath, I- left: 0.97027 M
Fraction of I3- used: 48.7 %
Film: 0.5 um on 100 mm wafer
Gold density 19.3 g/cm3, molar mass 197 g/mol
Film area: 78.54 cm2; gold mass: 75.8 mg
Gold amount: 0.3847 mmol
Smallest bath volume: 19.8 mL
Rough I3- formation constant: 700 per M
Rough E standard, AuI4-/Au: 0.56 V
Full model, free I2: 1.50e-05 M
Full model, AuI4-: 6.34e-05 M
Full model, total gold: 0.01946 M
Same, AuI4- potential 10 mV lower: 0.01946 M
Rough E standard, AuI/Au: 0.50 V
AuI film if [I-]/[I3-] below: 16.5
Same limit, potential 10 mV lower: 35.9
[I-]/[I3-], fresh: 49.0; final: 94.5
[I-]/[I3-], 0.6 M KI + 0.1 M I2: 5.0
Largest [AuI2-]/[I-] over AuI: 0.0480
[AuI2-]/[I-], final bath: 0.0201
[AuI2-]/[I-], 0.040 M case: 0.0408
Factor in K for 5 mV: 1.476
Dissolved gold, cell -5 mV: 0.01698 M
Dissolved gold, cell +5 mV: 0.02208 M
all good
```
